# Transmission through a field-free channel from coupled forward and backward fluxes: test program

```python
# Result under test: in a field-free channel of length L, forward and backward
# carrier fluxes that turn into each other with probability dx/lam per length dx
# give the transmission T = lam/(lam + L) for flux injected at x = 0.
# lam: backscattering mean free path; v: mean |velocity| along the channel;
# D: diffusion coefficient; mu: mobility; kT: thermal energy.
# The example is a silicon inversion layer with rough typical parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expit

q, hbar, m0 = const.e, const.hbar, const.m_e


def transmission(length, lam):
    return lam / (lam + length)


# ---------- parameters and mean free path ----------
temperature = 300.0
L = 20e-9
mu = 250e-4
mass = 0.19 * m0
mass_long = 0.92 * m0
sheet_density = 5e16
kT = const.k * temperature
v = np.sqrt(2 * kT / (np.pi * mass))
D = mu * kT / q
lam = 2 * D / v
T = transmission(L, lam)
R = L / (lam + L)

# thermal velocity from the Maxwell distribution, u = v_x / sqrt(kT/m)
num = quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
den = quad(lambda u: np.exp(-u * u / 2), 0, 12)[0]
assert abs(num / den * np.sqrt(kT / mass) / v - 1) < 1e-8

# D = v*lam/2 from the slow decay rate of a density ripple of wavenumber k
k = 1e-3 / lam
rate = v / lam
ripple = np.array([[-1j * k * v - rate, rate], [rate, 1j * k * v - rate]])
slow = max(np.linalg.eigvals(ripple).real)
assert abs(-slow / k**2 / (v * lam / 2) - 1) < 1e-5


# ---------- flux equations solved by matrix exponential ----------
def propagator(length, lam, drift=0.0):
    # drift = q*field/kT raises the backward-to-forward conversion rate
    a = 1 / lam
    return expm(np.array([[-a, a + drift], [-a, a + drift]]) * length)


def entrance_backward(P, injected_right=0.0):
    # F-(0) for F+(0) = 1 and F-(L) = injected_right
    return (injected_right - P[1, 0]) / P[1, 1]


P = propagator(L, lam)
back0 = entrance_backward(P)
exit_flux = P @ np.array([1.0, back0])
assert abs(exit_flux[0] - T) < 1e-10 and abs(back0 - R) < 1e-10
mid = propagator(L / 2, lam) @ np.array([1.0, back0])
mid_formula = np.array([lam + L / 2, L / 2]) / (lam + L)
assert np.allclose(mid, mid_formula, atol=1e-10)
right = 0.6
net_two_sided = 1 - entrance_backward(P, right)
assert abs(net_two_sided - T * (1 - right)) < 1e-10

# explicit sum over bounces between two unequal sections
T1, T2 = transmission(0.3 * L, lam), transmission(0.7 * L, lam)
bounce_sum = sum(T1 * ((1 - T2) * (1 - T1))**n * T2 for n in range(200))
assert abs(bounce_sum - T) < 1e-12

# ---------- Monte Carlo: collisions every lam/2, random new direction ----------
rng = np.random.default_rng(7)
walkers = 400000
x = np.zeros(walkers)
direction = np.ones(walkers)
turned = np.zeros(walkers, dtype=bool)
passed = direct = 0
while x.size:
    x = x + direction * rng.exponential(lam / 2, x.size)
    out_right = x >= L
    passed += np.count_nonzero(out_right)
    direct += np.count_nonzero(out_right & ~turned)
    inside = (x > 0) & ~out_right
    x, turned = x[inside], turned[inside]
    direction = rng.choice([-1.0, 1.0], x.size)
    turned = turned | (direction < 0)
T_mc, direct_mc = passed / walkers, direct / walkers
never_turned = np.exp(-L / lam)
sigma = np.sqrt(T * (1 - T) / walkers)
assert abs(T_mc - T) < 5 * sigma
assert abs(direct_mc - never_turned) < 5 * sigma


# ---------- angle-resolved transport, isotropic scattering ----------
def slab(thickness, cosines, weights, cells):
    # thickness in units of the distance between collisions
    h = thickness / cells
    att = np.exp(-h / cosines)
    source = np.zeros(cells)
    for _ in range(150):
        new = np.zeros(cells)
        leaving = []
        for order, inflow in ((range(cells), 1.0),
                              (range(cells - 1, -1, -1), 0.0)):
            f = np.full(len(cosines), inflow)
            for i in order:
                out = f * att + source[i] * (1 - att)
                average = source[i] + (f - out) * cosines / h
                new[i] += 0.5 * (weights @ average)
                f = out
            leaving.append((weights * cosines) @ f / (weights @ cosines))
        source = new
    assert abs(sum(leaving) - 1) < 1e-6
    return leaving[0]


one = np.array([1.0])
assert abs(slab(2 * L / lam, one, one, 200) - T) < 1e-4
nodes, gauss = np.polynomial.legendre.leggauss(24)
cosines = np.cos((nodes + 1) * np.pi / 4)
thickness_2d = np.pi / 2 * L / lam
T_coarse = slab(thickness_2d, cosines, gauss / 2, 100)
T_angle = slab(thickness_2d, cosines, gauss / 2, 200)
assert abs(T_coarse - T_angle) < 5e-4

# ---------- energy spread: constant scattering time, lam(E) ~ sqrt(E) ----------
tau = mu * mass / q


def lam_energy(e):
    return np.pi / 2 * tau * np.sqrt(2 * e * kT / mass)


def flux_average(func):
    top = quad(lambda e: func(e) * np.sqrt(e) * np.exp(-e), 0, 50)[0]
    return top / quad(lambda e: np.sqrt(e) * np.exp(-e), 0, 50)[0]


assert abs(flux_average(lam_energy) / lam - 1) < 1e-6
T_energy = flux_average(lambda e: transmission(L, lam_energy(e)))
assert T_energy < T

# ---------- degeneracy: one twofold subband ----------
N2D = 2 * mass * kT / (np.pi * hbar**2)
eta = np.log(np.expm1(sheet_density / N2D))


def occupation(eta):
    return quad(lambda e: expit(eta - e), 0, 60)[0]


def forward_flux(eta):
    # in units of N2D; substitution e = t^2 keeps the integrand smooth
    integral = quad(lambda t: 2 * t * t * expit(eta - t * t), 0, 8)[0]
    return np.sqrt(2 * kT / mass) / np.pi * integral


F0 = np.log1p(np.exp(eta))
Fmh = 2 / np.sqrt(np.pi) * quad(lambda t: expit(eta - t * t), 0, 8)[0]
lam_deg = lam * F0 / Fmh
d = 1e-3
dn = (occupation(eta + d) - occupation(eta - d)) / (2 * d)
dF = (forward_flux(eta + d) - forward_flux(eta - d)) / (2 * d)
D_deg = mu * kT / q * occupation(eta) / dn
lam_check = 2 * D_deg / (dF / (dn / 2))
assert abs(lam_check / lam_deg - 1) < 1e-4
T_deg = transmission(L, lam_deg)

# ---------- drain bias ----------
bias_results = []
for bias in (0.010, 0.050):
    u = q * bias / kT
    ell = L * (1 - np.exp(-u)) / u
    T_bias = transmission(ell, lam)
    back = entrance_backward(propagator(L, lam, u / L))
    assert abs((1 - back) - T_bias) < 1e-9
    bias_results.append((bias, ell, T_bias))

# ---------- fourfold valleys, temperature, tunnelling ----------
fraction4 = 0.30
v_long = np.sqrt(2 * kT / (np.pi * mass_long))
v_mix = (1 - fraction4) * v + fraction4 * (v + v_long) / 2
lam_mix = 2 * D / v_mix

hot = 400.0
mu_hot = mu * (hot / temperature)**-1.5
v_hot = np.sqrt(2 * const.k * hot / (np.pi * mass))
lam_hot = 2 * mu_hot * const.k * hot / q / v_hot

barrier = 0.10 * q


def tunnel_weight(t):
    # crude estimate: exp(-2*kappa*L) fails near the barrier top, where nearly
    # all of the integral arises; the true value depends on the barrier's edges
    depth = t * t  # depth below the barrier top in units of kT
    kappa = np.sqrt(2 * mass * depth * kT) / hbar
    return 2 * t * np.exp(depth - 2 * kappa * L)


tunnel = quad(tunnel_weight, 0, np.sqrt(barrier / kT), limit=200)[0]

# ---------- output ----------
nm = 1e9
print(f"temperature = {temperature:.0f} K")
print(f"channel length L = {L*nm:.0f} nm")
print(f"mobility = {mu*1e4:.0f} cm2/Vs")
print(f"in-plane mass = {mass/m0:.2f} m0")
print(f"sheet density = {sheet_density*1e-4:.1e} cm^-2")
print(f"thermal voltage kT/q = {kT/q*1e3:.2f} mV")
print(f"mean forward velocity v = {v*100:.3e} cm/s")
print(f"diffusion coefficient D = {D*1e4:.3f} cm2/s")
print(f"backscattering mean free path = {lam*nm:.2f} nm")
print(f"1D distance between collisions = {lam/2*nm:.2f} nm")
print(f"transmission T = {T:.4f}")
print(f"reflection R = {R:.4f}")
print(f"T, matrix exponential = {exit_flux[0]:.4f}")
print(f"T, Monte Carlo = {T_mc:.4f} (standard error {sigma:.4f})")
print(f"Monte Carlo walkers = {walkers}")
print(f"never-turned fraction exp(-L/lam) = {never_turned:.4f}")
print(f"never-turned fraction, Monte Carlo = {direct_mc:.4f}")
print(f"F+(L/2)/F+(0) = {mid[0]:.4f}")
print(f"F-(L/2)/F+(0) = {mid[1]:.4f}")
print(f"density ratio n(L)/n(0) = {exit_flux.sum()/(1+back0):.4f}")
print(f"net flux/F+(0) if F-(L)/F+(0)={right:.1f}: {net_two_sided:.4f}")
print(f"two sections 0.3L, 0.7L: T1 = {T1:.4f}, T2 = {T2:.4f}")
print(f"bounce sum of the two sections = {bounce_sum:.4f}")
for length in (5e-9, 10e-9, 20e-9, 50e-9, 100e-9):
    print(f"L = {length*nm:.0f} nm: T = {transmission(length, lam):.4f}, "
          f"lam/L = {lam/length:.4f}, exp(-L/lam) = {np.exp(-length/lam):.2e}")
print("Neglected effects, one at a time:")
print(f"2D angular spread: T = {T_angle:.4f}")
print(f"energy spread, constant scattering time: T = {T_energy:.4f}")
print(f"degeneracy: (EF - subband edge)/kT = {eta:.3f}")
print(f"degeneracy: F0 = {F0:.4f}, F(-1/2) = {Fmh:.4f}")
print(f"degeneracy: lam = {lam_deg*nm:.2f} nm, T = {T_deg:.4f}")
for bias, ell, T_bias in bias_results:
    print(f"drain bias {bias*1e3:.0f} mV: effective length = "
          f"{ell*nm:.2f} nm, T = {T_bias:.4f}")
print(f"fourfold valleys: share = {fraction4:.2f}, "
      f"long mass = {mass_long/m0:.2f} m0")
print(f"fourfold valleys: lam = {lam_mix*nm:.2f} nm, "
      f"T = {transmission(L, lam_mix):.4f}")
print(f"at {hot:.0f} K: mobility = {mu_hot*1e4:.0f} cm2/Vs, "
      f"lam = {lam_hot*nm:.2f} nm, T = {transmission(L, lam_hot):.4f}")
print(f"tunnelling: barrier height = {barrier/q:.2f} eV")
print(f"tunnelling / ballistic over-barrier flux, crude estimate = {tunnel:.4f}")
print("OK")
```

Output:

```
temperature = 300 K
channel length L = 20 nm
mobility = 250 cm2/Vs
in-plane mass = 0.19 m0
sheet density = 5.0e+12 cm^-2
thermal voltage kT/q = 25.85 mV
mean forward velocity v = 1.234e+07 cm/s
diffusion coefficient D = 6.463 cm2/s
backscattering mean free path = 10.47 nm
1D distance between collisions = 5.24 nm
transmission T = 0.3437
reflection R = 0.6563
T, matrix exponential = 0.3437
T, Monte Carlo = 0.3434 (standard error 0.0008)
Monte Carlo walkers = 400000
never-turned fraction exp(-L/lam) = 0.1481
never-turned fraction, Monte Carlo = 0.1477
F+(L/2)/F+(0) = 0.6718
F-(L/2)/F+(0) = 0.3282
density ratio n(L)/n(0) = 0.2075
net flux/F+(0) if F-(L)/F+(0)=0.6: 0.1375
two sections 0.3L, 0.7L: T1 = 0.6358, T2 = 0.4279
bounce sum of the two sections = 0.3437
L = 5 nm: T = 0.6768, lam/L = 2.0945, exp(-L/lam) = 6.20e-01
L = 10 nm: T = 0.5115, lam/L = 1.0472, exp(-L/lam) = 3.85e-01
L = 20 nm: T = 0.3437, lam/L = 0.5236, exp(-L/lam) = 1.48e-01
L = 50 nm: T = 0.1732, lam/L = 0.2094, exp(-L/lam) = 8.44e-03
L = 100 nm: T = 0.0948, lam/L = 0.1047, exp(-L/lam) = 7.13e-05
Neglected effects, one at a time:
2D angular spread: T = 0.3388
energy spread, constant scattering time: T = 0.3300
degeneracy: (EF - subband edge)/kT = 0.868
degeneracy: F0 = 1.2184, F(-1/2) = 0.9683
degeneracy: lam = 13.18 nm, T = 0.3972
drain bias 10 mV: effective length = 16.59 nm, T = 0.3870
drain bias 50 mV: effective length = 8.85 nm, T = 0.5421
fourfold valleys: share = 0.30, long mass = 0.92 m0
fourfold valleys: lam = 11.41 nm, T = 0.3632
at 400 K: mobility = 162 cm2/Vs, lam = 7.85 nm, T = 0.2820
tunnelling: barrier height = 0.10 eV
tunnelling / ballistic over-barrier flux, crude estimate = 0.0100
OK
```
